# Counting Ions in a Doubly Charged Implant Beam: a numerical check

```python
# Result under test: a dose controller set to charge number s stops at
#     delivered dose / requested dose = s / (m + g),
# m = mean charge number of the arriving particles (neutrals included),
# g = secondary electrons that escape from the cup per arriving particle.
# A pure doubly charged beam (m = 2, g = 0) with s = 1 gives one half.
# Other symbols: f = number fraction of P+ in a P++ beam,
# t = (gas density)*(capture cross section)*(path length).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

e = const.e
ion_mass = 31 * const.atomic_mass        # phosphorus, mass number 31
rng = np.random.default_rng(12345)


def mean_charge(f, t):
    """Mean charge number after gas, equal cross sections for both captures."""
    return np.exp(-t) * ((1 - f) * (2 + t) + f)


def dose_ratio(s, m, g):
    return s / (m + g)


def simulate_controller(s, f, t, g, requested=300_000, drawn=1_500_000):
    """Meter particles one by one; stop when the charge target is reached."""
    charge = np.where(rng.random(drawn) < f, 1, 2)
    if t > 0:
        first = rng.exponential(1 / t, drawn)     # path length is the unit
        second = first + rng.exponential(1 / t, drawn)
        captures = (first < 1).astype(int) + (second < 1)
        charge = charge - np.minimum(captures, charge)
    metered = charge + rng.poisson(g, drawn)
    total = np.cumsum(metered)
    target = s * requested
    assert total[-1] > target
    count = np.searchsorted(total, target) + 1
    spread = metered.std() / metered.mean() / np.sqrt(count)
    return count / requested, spread


def exit_energy(z, volts, start_eV=0.0):
    """Kinetic energy in eV after a nonuniform accelerating gap of 1 m."""
    def motion(time, y):
        field = volts * np.pi / 2 * np.cos(np.pi * y[0] / 2)
        return [y[1], z * e * field / ion_mass]

    def at_exit(time, y):
        return y[0] - 1.0
    at_exit.terminal = True
    at_exit.direction = 1
    v0 = np.sqrt(2 * start_eV * e / ion_mass)
    sol = solve_ivp(motion, (0, 2e-5), [0.0, v0], events=at_exit,
                    rtol=1e-10, atol=[1e-12, 1e-4], max_step=2e-8)
    assert sol.status == 1
    return 0.5 * ion_mass * sol.y_events[0][0][1]**2 / e


def traced_radius(z, energy_eV, field_T):
    """Half the distance between entry and exit after half a turn."""
    w = z * e * field_T / ion_mass

    def motion(time, y):
        return [y[2], y[3], w * y[3], -w * y[2]]

    def back_on_axis(time, y):
        return y[1]
    back_on_axis.terminal = True
    back_on_axis.direction = -1
    v0 = np.sqrt(2 * energy_eV * e / ion_mass)
    sol = solve_ivp(motion, (0, 2e-5), [0.0, 0.0, 0.0, v0],
                    events=back_on_axis, rtol=1e-10,
                    atol=[1e-12, 1e-12, 1e-4, 1e-4], max_step=1e-7)
    assert sol.status == 1
    return sol.y_events[0][0][0] / 2


# ---- Example inputs: rough typical values for a deep phosphorus well ----
dose_cm2 = 2e13
area_cm2 = 1000.0
current = 200e-6
voltage = 200e3
extraction = 40e3
magnet_T = 0.25
fraction_single = 0.01
pressure_torr = 5e-6
temperature = 300.0
path_m = 2.0
sigma_cm2 = 1e-15
electron_yield = 3.0
escape_fraction = 0.01

density = pressure_torr * const.torr / (const.k * temperature)
depth = density * sigma_cm2 * 1e-4 * path_m
leak = electron_yield * escape_fraction

# ---- Controller simulation against the dose formula ----
cases = [  # setting s, P+ fraction f, gas depth t, escaping electrons g
    (1, 0.0, 0.0, 0.0), (2, 0.0, 0.0, 0.0),
    (1, 1.0, 0.0, 0.0), (2, 1.0, 0.0, 0.0),
    (1, 1.0, 0.0, 1.0), (2, 0.0, 0.0, electron_yield),
    (1, 0.0, 0.0, electron_yield), (2, 0.2, 0.6, 0.5),
    (2, 0.3, 0.0, 0.0), (2, 0.0, 0.8, 0.0),
    (2, fraction_single, depth, leak), (1, fraction_single, depth, leak)]
simulated = {}
for case in cases:
    s, f, t, g = case
    ratio, spread = simulate_controller(s, f, t, g)
    simulated[case] = ratio
    expected = dose_ratio(s, mean_charge(f, t), g)
    # five standard deviations of the random count, plus rounding to one ion
    assert abs(ratio / expected - 1) < 5 * spread + 2e-5, case

# ---- Ion count from beam power, without the charge-per-ion rule ----
power = current * voltage
energy = {z: exit_energy(z, voltage) for z in (1, 2)}
rate = {z: power / (energy[z] * e) for z in (1, 2)}
for z in (1, 2):
    assert abs(rate[z] / (current / (z * e)) - 1) < 1e-6

charge_stop = {s: s * e * dose_cm2 * area_cm2 for s in (1, 2)}
time_stop = {s: charge_stop[s] / current for s in (1, 2)}
dose_power = {s: rate[2] * time_stop[s] / area_cm2 for s in (1, 2)}
for s in (1, 2):
    assert abs(dose_power[s] / dose_cm2 - dose_ratio(s, 2, 0)) < 1e-6

# ---- P+ from a broken dimer follows the P++ orbit ----
radius_double = traced_radius(2, 2 * extraction, magnet_T)
radius_fragment = traced_radius(1, extraction / 2, magnet_T)
radius_control = traced_radius(1, extraction, magnet_T)
for z, k, r in ((2, 2 * extraction, radius_double),
                (1, extraction / 2, radius_fragment),
                (1, extraction, radius_control)):
    formula = np.sqrt(2 * ion_mass * k * e) / (z * e * magnet_T)
    assert abs(r / formula - 1) < 1e-6
assert abs(radius_fragment / radius_double - 1) < 1e-6
assert radius_control / radius_double > 1.3
fragment_energy = exit_energy(1, voltage - extraction, extraction / 2)
assert abs(fragment_energy / (voltage - extraction / 2) - 1) < 1e-6

# ---- Neglected effects, one at a time and together, setting s = 2 ----
only_single = dose_ratio(2, mean_charge(fraction_single, 0), 0)
only_gas = dose_ratio(2, mean_charge(0, depth), 0)
only_leak = dose_ratio(2, 2, leak)
m_all = mean_charge(fraction_single, depth)
together = {s: dose_ratio(s, m_all, leak) for s in (1, 2)}
assert only_single > 1 and only_gas > 1 and only_leak < 1

print(f"Requested dose: {dose_cm2:.2e} cm^-2")
print(f"Scanned area: {area_cm2:.0f} cm2")
print(f"P++ electrical current: {current*1e6:.0f} uA")
print(f"Total accelerating voltage: {voltage/1e3:.0f} kV")
print(f"Extraction voltage: {extraction/1e3:.0f} kV")
print(f"Elementary charge: {e:.6e} C")
for s in (1, 2):
    print(f"Setting s={s}: charge at stop {charge_stop[s]*1e3:.3f} mC")
    print(f"Setting s={s}: charge per area "
          f"{charge_stop[s]*1e6/area_cm2:.3f} uC/cm2")
    print(f"Setting s={s}: time at stop {time_stop[s]:.2f} s")
    print(f"Setting s={s}: P++ dose from beam power "
          f"{dose_power[s]:.3e} cm^-2")
print(f"Beam power: {power:.1f} W")
for z in (1, 2):
    print(f"Charge number {z}: ion energy {energy[z]/1e3:.1f} keV, "
          f"ion rate {rate[z]:.3e} 1/s")
print("Simulated dose/request, pure P++, s=1: "
      f"{simulated[(1, 0.0, 0.0, 0.0)]:.4f}")
print("Simulated dose/request, pure P+, s=2: "
      f"{simulated[(2, 1.0, 0.0, 0.0)]:.4f}")
print("Simulated dose/request, P+, s=1, one escaping electron per ion: "
      f"{simulated[(1, 1.0, 0.0, 1.0)]:.4f}")
print(f"Magnet field: {magnet_T:.2f} T")
print(f"Orbit radius, P++ at {2*extraction/1e3:.0f} keV: "
      f"{radius_double:.4f} m")
print(f"Orbit radius, fragment P+ at {extraction/2e3:.0f} keV: "
      f"{radius_fragment:.4f} m")
print(f"Orbit radius, ordinary P+ at {extraction/1e3:.0f} keV: "
      f"{radius_control:.4f} m")
print(f"Final energy of fragment P+: {fragment_energy/1e3:.1f} keV")
print(f"Assumed P+ number fraction: {100*fraction_single:.1f} %")
print(f"Gas: {pressure_torr:.1e} Torr, {temperature:.0f} K, "
      f"path {path_m:.1f} m")
print(f"Assumed capture cross section: {sigma_cm2:.1e} cm2")
print(f"Gas density: {density*1e-6:.3e} cm^-3; depth t: {depth:.4f}")
print(f"Assumed electron yield: {electron_yield:.1f} per particle; "
      f"escape {100*escape_fraction:.1f} %; g: {leak:.3f}")
print(f"Dose error at s=2, P+ fraction only: {100*(only_single-1):+.2f} %")
print(f"Mean charge number, gas only: {mean_charge(0, depth):.4f}")
print(f"Dose error at s=2, gas only: {100*(only_gas-1):+.2f} %")
print(f"Dose error at s=2, escaping electrons only: "
      f"{100*(only_leak-1):+.2f} %")
print(f"Mean charge number, P+ fraction and gas: {m_all:.4f}")
print(f"Dose error at s=2, all three: {100*(together[2]-1):+.2f} %")
print(f"Dose/request at s=1, all three: {together[1]:.4f}")
for s in (1, 2):
    print(f"Dose/request, P++, no electron suppression, s={s}: "
          f"{dose_ratio(s, 2, electron_yield):.3f}")
print("no test failed")
```

Printed output:

```
Requested dose: 2.00e+13 cm^-2
Scanned area: 1000 cm2
P++ electrical current: 200 uA
Total accelerating voltage: 200 kV
Extraction voltage: 40 kV
Elementary charge: 1.602177e-19 C
Setting s=1: charge at stop 3.204 mC
Setting s=1: charge per area 3.204 uC/cm2
Setting s=1: time at stop 16.02 s
Setting s=1: P++ dose from beam power 1.000e+13 cm^-2
Setting s=2: charge at stop 6.409 mC
Setting s=2: charge per area 6.409 uC/cm2
Setting s=2: time at stop 32.04 s
Setting s=2: P++ dose from beam power 2.000e+13 cm^-2
Beam power: 40.0 W
Charge number 1: ion energy 200.0 keV, ion rate 1.248e+15 1/s
Charge number 2: ion energy 400.0 keV, ion rate 6.242e+14 1/s
Simulated dose/request, pure P++, s=1: 0.5000
Simulated dose/request, pure P+, s=2: 2.0000
Simulated dose/request, P+, s=1, one escaping electron per ion: 0.5008
Magnet field: 0.25 T
Orbit radius, P++ at 80 keV: 0.4535 m
Orbit radius, fragment P+ at 20 keV: 0.4535 m
Orbit radius, ordinary P+ at 40 keV: 0.6413 m
Final energy of fragment P+: 180.0 keV
Assumed P+ number fraction: 1.0 %
Gas: 5.0e-06 Torr, 300 K, path 2.0 m
Assumed capture cross section: 1.0e-15 cm2
Gas density: 1.609e+11 cm^-3; depth t: 0.0322
Assumed electron yield: 3.0 per particle; escape 1.0 %; g: 0.030
Dose error at s=2, P+ fraction only: +0.50 %
Mean charge number, gas only: 1.9678
Dose error at s=2, gas only: +1.64 %
Dose error at s=2, escaping electrons only: -1.48 %
Mean charge number, P+ fraction and gas: 1.9578
Dose error at s=2, all three: +0.61 %
Dose/request at s=1, all three: 0.5031
Dose/request, P++, no electron suppression, s=1: 0.200
Dose/request, P++, no electron suppression, s=2: 0.400
no test failed
```
